# Brouwer diagram of a pure oxide MO with Schottky and electronic disorder

A Brouwer diagram plots the logarithms of defect concentrations against the logarithm of oxygen pressure at fixed temperature. You will derive it for an oxide MO, first as one solution valid at every pressure, then as straight lines. At each **Predict**, cover the text below and commit to an answer.

## 1. Premises and conventions

- The crystal is pure. Its defects are metal vacancies $\mathrm{V_M''}$ (effective charge $-2$), oxygen vacancies $\mathrm{V_O^{\bullet\bullet}}$ (effective charge $+2$), electrons and holes.
- Defects are dilute and do not associate, and carriers are non-degenerate. Defect activities are replaced by concentrations, and regular lattice sites have activity 1.
- Concentrations are counted per formula unit: $v_M$, $v_O$, $n$ and $p$. MO has one metal and one oxygen site per formula unit, so $v_M$ and $v_O$ are also site fractions.
- The gas is ideal, and $a=p_{\mathrm{O_2}}/(1\ \text{bar})$.
- The crystal is in equilibrium with the gas and is neutral in its bulk.

## 2. Four equations for four unknowns

Schottky disorder creates one vacancy of each kind, and electronic disorder creates an electron and a hole. The law of mass action gives

$$v_M v_O=K_S,\qquad np=K_i .$$

Oxygen leaves the crystal by

$$\mathrm{O_O^{\times}}\rightleftharpoons \tfrac12\mathrm{O_2}+\mathrm{V_O^{\bullet\bullet}}+2e',\qquad v_O\,n^2a^{1/2}=K_R .$$

The fourth equation is neutrality:

$$n+2v_M=p+2v_O .$$

**Predict.** Oxygen can also enter by building a new oxygen site, together with a metal vacancy and two holes. Does this reaction need a new constant?

**Answer.** No. Substitute $v_M=K_S/v_O$ and $p=K_i/n$:

$$\frac{v_Mp^2}{a^{1/2}}=\frac{K_SK_i^2}{v_On^2a^{1/2}}=\frac{K_SK_i^2}{K_R}\equiv K_O .$$

The oxidation constant $K_O$ follows from the other three.

Neutrality also fixes the composition. The difference between metal and oxygen vacancies is

$$\Delta\equiv v_M-v_O=\frac{p-n}{2}.$$

The oxide is metal-deficient when $p>n$ and oxygen-deficient when $n>p$.

## 3. Let the symmetry work

Each mass-action product pairs a concentration with its partner. Write

$$n=\sqrt{K_i}\,e^{u},\quad p=\sqrt{K_i}\,e^{-u},\quad v_O=\sqrt{K_S}\,e^{w},\quad v_M=\sqrt{K_S}\,e^{-w}.$$

The Schottky and electronic equations now hold identically.

**Predict.** What does neutrality become?

**Answer.** Rearranged as $n-p=2(v_O-v_M)$, it gives

$$\boxed{\sinh u=r\sinh w,\qquad r=2\sqrt{K_S/K_i}}$$

For the reduction equation, define the pressure at which $u=w=0$:

$$a_S=\frac{K_R^2}{K_SK_i^2},\qquad L=\ln\frac{a}{a_S}.$$

Inserting the new variables gives $e^{w+2u}=(a/a_S)^{-1/2}$, hence

$$\boxed{w+2u=-\frac L2}$$

Solve the first box for $w$. This $w$ increases with $u$, so $w+2u$ rises continuously from $-\infty$ to $+\infty$. Each pressure therefore has one solution. At $a=a_S$ it has $n=p$ and $v_M=v_O$, so $\Delta=0$: this is the stoichiometric point.

Reversing the signs of $u$, $w$ and $L$ together leaves both boxes unchanged. On a plot against $L$, the high-pressure half is the mirror image of the low-pressure half, with $n\leftrightarrow p$ and $v_O\leftrightarrow v_M$.

## 4. The outer regimes

**Predict.** At very low pressure, which two species dominate neutrality, and what is their slope?

**Answer.** As $L\to-\infty$, the second box makes $w+2u\to+\infty$. The first box makes $u$ and $w$ grow together, so both diverge. Then $\sinh u\to e^u/2$ and $\sinh w\to e^w/2$ in ratio, which gives $e^u=re^w$, or

$$n=2v_O .$$

Put $w=u-\ln r$ into the second box:

$$u=\frac{\ln r}{3}-\frac L6 .$$

In the original constants,

$$n=2v_O=(2K_R)^{1/3}a^{-1/6}.$$

The mirror rule gives the high-pressure regime:

$$p=2v_M=(2K_O)^{1/3}a^{+1/6}.$$

The majority slopes are $-1/6$ and $+1/6$. The mass-action products give the minority species the opposite slope in each regime.

## 5. The middle regime when $K_S\gg K_i$

Here $r\gg1$.

**Predict.** Near the stoichiometric point, which pair of concentrations stays flat?

**Answer.** The vacancies. Take $L\le0$, so that $u,w\ge0$. The second box gives $u\le|L|/4$, and then

$$\sinh w=\frac{\sinh u}{r}\le\frac{e^{|L|/4}}{2r}.$$

For $|L|=4\theta\ln r$ with a fixed $\theta<1$, the right side is $r^{\theta-1}/2$, which tends to zero as $r\to\infty$. Hence $w\to0$ and $u\to-L/4$:

$$v_M=v_O=\sqrt{K_S},\qquad n=\left(\frac{K_R}{\sqrt{K_S}}\right)^{1/2}a^{-1/4},\qquad p=\frac{K_i}{n}\propto a^{+1/4}.$$

The mirror rule extends this to $L>0$.

To find the corner, define it as the crossing of the extrapolated lines for $n$:

$$-\frac L4=\frac{\ln r}{3}-\frac L6\quad\Rightarrow\quad L=-4\ln r .$$

The vacancy lines cross there too: the outer line is $w=-\tfrac23\ln r-L/6$, which vanishes at this $L$. The other corner is at $L=+4\ln r$. The width is therefore $8\ln r$, and since $r^2=4K_S/K_i$,

$$\boxed{\ln\frac{a_2}{a_1}=4\ln\frac{4K_S}{K_i}}$$

with $a_1=a_Sr^{-4}$ and $a_2=a_Sr^{4}$.

## 6. The middle regime when $K_i\gg K_S$

Now $r\ll1$.

**Predict.** Repeat the bounding argument with the roles of $u$ and $w$ exchanged. Will the width have the same prefactor?

**Answer.** For $L\le0$ the second box gives $w\le|L|/2$, so

$$\sinh u=r\sinh w\le\frac{r\,e^{|L|/2}}{2}.$$

For $|L|=2\theta\ln(1/r)$ with a fixed $\theta<1$, the right side tends to zero as $r\to0$. Hence $u\to0$ and $w\to-L/2$:

$$n=p=\sqrt{K_i},\qquad v_O=\frac{K_R}{K_i}a^{-1/2},\qquad v_M=\frac{K_S}{v_O}\propto a^{+1/2}.$$

The outer line for $u$ reaches zero at $L=2\ln r$, which is negative. With its mirror image, the width is $-4\ln r$:

$$\boxed{\ln\frac{a_2}{a_1}=2\ln\frac{K_i}{4K_S}}$$

The prefactor is 2 instead of 4. The reduction equation contains $n^2$ but $v_O$ to the first power, which makes the two cases unequal.

## 7. Check the slopes by differentiation

Differentiating the two boxes gives

$$\frac{dw}{du}=\frac{\cosh u}{r\cosh w},\qquad \frac{d\ln n}{d\ln a}=\frac{du}{dL}=-\frac{1}{2\left(2+dw/du\right)} .$$

At the stoichiometric point $dw/du=1/r$, so

$$\frac{d\ln n}{d\ln a}=-\frac{r}{2(2r+1)},\qquad \frac{d\ln v_O}{d\ln a}=-\frac{1}{2(2r+1)} .$$

For $r\to\infty$ these become $-1/4$ and $0$; for $r\to0$ they become $0$ and $-1/2$. Both middle regimes are recovered.

**Predict.** What does the diagram look like when $K_i=4K_S$?

**Answer.** Then $r=1$, so $u=w=-L/6$ at every pressure. The lines for $n$ and $v_O$ have slope $-1/6$ throughout, those for $p$ and $v_M$ have slope $+1/6$, and both width formulas give zero.

| Regime | $n$ | $p$ | $v_O$ | $v_M$ |
|---|---|---|---|---|
| low pressure | $-1/6$ | $+1/6$ | $-1/6$ | $+1/6$ |
| middle, $K_S\gg K_i$ | $-1/4$ | $+1/4$ | $0$ | $0$ |
| middle, $K_i\gg K_S$ | $0$ | $0$ | $-1/2$ | $+1/2$ |
| high pressure | $-1/6$ | $+1/6$ | $-1/6$ | $+1/6$ |

## 8. Illustration: a model MnO across its stability range

Let M be Mn, and consider a model MnO crystal at one fixed temperature. All its parameters are assumed: $K_S$ = 10⁻¹⁰, $K_i$ = 10⁻¹² and $K_R$ = 10⁻²³. The stability range is also assumed, from $a$ = 10⁻²⁰, where the metal phase forms, to $a$ = 10⁻³, where a higher oxide forms. The results belong to this model.

**Predict.** Which middle regime appears, and does it fill the stability range?

**Answer.** The ratio parameter is $r$ = 20.0, so the vacancies form the flat pair. The stoichiometric point lies at $a_S$ = 1.00 × 10⁻¹², and the corners lie at $a_1$ = 6.25 × 10⁻¹⁸ and $a_2$ = 1.60 × 10⁻⁷. The middle regime spans

$4\log_{10}(4K_S/K_i)$ = 10.4 decades

of the 17.0 decades available. There remain 2.80 decades on the low-pressure side and 3.80 on the high-pressure side, so all three regimes occur inside the range.

Solving the two boxed equations of Section 3 at five pressures gives the following values. The last column is the local slope $d\ln n/d\ln a$.

| $a$ | $n$ | $p$ | $v_O$ | $v_M$ | slope of $n$ |
|---|---|---|---|---|---|
| 10⁻²⁰ | 5.64 × 10⁻⁵ | 1.77 × 10⁻⁸ | 3.14 × 10⁻⁵ | 3.19 × 10⁻⁶ | −0.178 |
| 6.25 × 10⁻¹⁸ | 1.64 × 10⁻⁵ | 6.10 × 10⁻⁸ | 1.49 × 10⁻⁵ | 6.72 × 10⁻⁶ | −0.210 |
| 1.00 × 10⁻¹² | 1.00 × 10⁻⁶ | 1.00 × 10⁻⁶ | 1.00 × 10⁻⁵ | 1.00 × 10⁻⁵ | −0.244 |
| 1.60 × 10⁻⁷ | 6.10 × 10⁻⁸ | 1.64 × 10⁻⁵ | 6.72 × 10⁻⁶ | 1.49 × 10⁻⁵ | −0.210 |
| 10⁻³ | 1.19 × 10⁻⁸ | 8.44 × 10⁻⁵ | 2.25 × 10⁻⁶ | 4.44 × 10⁻⁵ | −0.172 |

At the lower limit, the outer law $n=(2K_R)^{1/3}a^{-1/6}$ gives 5.85 × 10⁻⁵, against 5.64 × 10⁻⁵ from the full solution. At the upper limit, $p=(2K_O)^{1/3}a^{1/6}$ gives 8.58 × 10⁻⁵, against 8.44 × 10⁻⁵.

The composition follows from $\Delta=(p-n)/2$. It runs from −2.82 × 10⁻⁵ at the metal boundary to 4.22 × 10⁻⁵ at the higher-oxide boundary. The model crystal thus passes from oxygen-deficient to metal-deficient within its stability range, crossing exact stoichiometry at $a_S$.